The Retarded Two-Atom Dispersion Potential from the Dyadic Green Function

## Part 1. Field response and the energy of one atom

Dimensions and symmetry fix most of the answer in advance. Take two neutral atoms A and B in vacuum, a distance R apart, and ask for the leading part of their interaction, which is proportional to the polarizability of each. In the Gaussian convention, 4πε₀ = 1, a polarizability is a volume, so α_Aα_B/R⁶ is a pure number. An energy needs one further factor ħ times a frequency. Suppose the two atoms enter through their responses at a common frequency u, which is integrated over; this is shown below. The one dimensionless combination left, formed from u, R and the speed of light c, is

x = uR/c.

The energy must then have the form

U(R) = −(ħ/πR⁶) ∫₀^∞ du α_A(iu) α_B(iu) g(x),

with g a pure function and the factor −1/π split off for convenience. If light is fast enough for x to be negligible at all frequencies that matter, g is a constant and U varies as R⁻⁶. If R is so large that the atoms respond as they do to a static field, the integral over u supplies a factor c/R and U varies as ħcα_Aα_B/R⁷.

Symmetry restricts g further. The field that a dipole on one atom produces at the other is a linear function of that dipole, and the arrangement is symmetric under rotations about the line joining the atoms and under reflection in any plane that contains it. The function therefore has two independent components, one for dipoles along the line and one for dipoles across it, and the second counts twice. What remains is to find these components and the way they enter the energy.

The assumptions are these. Each atom has a non-degenerate, rotationally invariant ground state, and hence no permanent dipole. The nuclei are held fixed, the temperature is zero, and R is large compared with the atoms, so that their charge clouds do not overlap and the field is nearly uniform across each of them. No assumption is made that the atoms behave as harmonic oscillators.

In the Coulomb gauge the Hamiltonian contains kinetic terms (p_j − q_jA(r_a)/c)²/2m_j for the charges q_j of atom a, the Coulomb energy inside each atom, the Coulomb energy V_AB between the two dipoles, and the energy of the radiation field,

(1/8π) ∫d³r (E_⊥² + B²).

Here A(r) is the vector potential and E_⊥ the transverse electric field. A unitary transformation puts the coupling into a simpler form. Let

S = exp(−iΛ/ħ), Λ = (1/c)[d_A·A(r_A) + d_B·A(r_B)],

where d_a is the dipole operator of atom a. Since ∂Λ/∂r_j = q_jA(r_a)/c, the transformation replaces p_j by p_j + q_jA(r_a)/c, and the vector potential drops out of the kinetic terms. The field conjugate to A is −E_⊥/(4πc), so the commutator of A with E_⊥ is −4πiħc times the transverse delta function. Hence

S E_⊥ S† = E_⊥ − (i/ħ)[Λ, E_⊥] = E_⊥ − 4πP_⊥,

where P_⊥ is the transverse part of the polarization P = P_A + P_B of two point dipoles. Write F for the operator E_⊥ on the right. In the new description the physical transverse field is F − 4πP_⊥, so F is the displacement field, which equals the electric field outside the atoms. The electric energy becomes

(1/8π)∫F² − ∫F·P + 2π∫P_⊥²,

where P_⊥ could be replaced by P in the middle term because F is transverse. That term is −d_A·F(r_A) − d_B·F(r_B).

The last term contains the cross part 4π∫P_A⊥·P_B⊥. The Coulomb energy between the atoms comes from the longitudinal field −4πP_∥, whose energy (1/8π)∫(4πP_∥)² has the cross part V_AB = 4π∫P_A∥·P_B∥. Longitudinal and transverse fields are orthogonal, so the two cross parts add up to 4π∫P_A·P_B. This vanishes, because the atoms do not overlap. The instantaneous interaction has thus cancelled, and

H = H_A + H_B + H_F − d_A·F(r_A) − d_B·F(r_B).

The parts of 2π∫P_⊥² that belong to one atom alone do not involve the field or the other atom. At the order kept here they give nothing that depends on R, and they are dropped. All interaction between the atoms is now carried by the field F, which has the mode expansion

F(r) = Σ i g_k e (a e^{ik·r} − a† e^{−ik·r}), g_k = (2πħω/V)^{1/2}, ω = ck.

The sum runs over the wave vectors k in a large volume V and over two unit polarization vectors e perpendicular to k; a and a† remove and add one photon.

Both atoms and field enter the energy through their linear response, which is simplest for a disturbance that grows as e^{ut} with u > 0. Let a system with ground state 0 and excited states N of excitation energy ε_N be disturbed by −X f e^{ut}, where X is an operator and f a small number. The first-order amplitude of state N has the form C_N e^{ut}, and the Schrödinger equation gives

iħu C_N = ε_N C_N − X_N0 f, so C_N = X_N0 f/(ε_N − iħu).

The induced mean value of an operator Y is the sum of Y_0N C_N and its complex conjugate. Where the products Y_0N X_N0, summed over states of equal energy, are real, this is χ(iu) f e^{ut} with

χ(iu) = Σ_N 2ε_N Y_0N X_N0/(ε_N² + ħ²u²).

The change in the amplitude of the ground state itself is imaginary at first order and does not contribute. A response at the imaginary frequency iu is therefore the response to a growing disturbance. It has no resonances, and when Y = X it falls steadily as u increases.

For an atom X and Y are components of d. Rotational invariance makes the sum over the states of one level proportional to δ_ij, and the polarizability is a single function,

α(iu) = Σ_n 2E_n D_n/(E_n² + ħ²u²), D_n = |⟨n|d_z|0⟩|²,

with E_n the excitation energies of the atom.

For the free field, let X be F_j at the point r′ and Y be F_i at r, with R = r − r′. The excited states reached are those with one photon, of energy ħω, and

⟨0|F_i(r)|k,e⟩⟨k,e|F_j(r′)|0⟩ = (2πħω/V) e_i e_j e^{ik·R}.

The two polarizations together give Σ e_i e_j = δ_ij − k_ik_j/k². The modes k and −k make the sum real. With κ = u/c the response is

G_ij(R; iu) = ∫ d³k/(2π)³ 4π (δ_ij − k_ik_j/k²) [k²/(k² + κ²)] e^{ik·R}.

This is the dyadic Green function: the field at one point per unit dipole at another. The factor k² cancels the denominator of the projection. When derivatives with respect to R act on e^{ik·R}, ∂_i∂_j gives −k_ik_j and −∇² gives k², so

G_ij = (∂_i∂_j − δ_ij∇²) f(R), f(R) = 4π ∫ d³k/(2π)³ e^{ik·R}/(k² + κ²).

Taking the derivatives outside the integral gives the mode sum its meaning at large k, as a smooth cutoff would. The average of e^{ik·R} over directions is sin(kR)/(kR), which leaves

f(R) = (2/πR) ∫₀^∞ dk k sin(kR)/(k² + κ²).

The integrand is even in k. The integral is therefore half the imaginary part of the integral of k e^{ikR}/(k² + κ²) over the whole real line. Closing that contour in the upper half-plane picks up the pole at k = iκ, whose contribution is 2πi(iκ e^{−κR})/(2iκ) = πi e^{−κR}. So the integral over positive k is (π/2)e^{−κR}, and

f(R) = e^{−κR}/R.

This has a direct meaning. A source growing as e^{ut} is felt at distance R as it was at the earlier time t − R/c, when it was weaker by e^{−uR/c}. The exponential is the delay of light, expressed for growing fields.

For R ≠ 0 the function obeys ∇²f = κ²f, as follows from writing ∇²f as (Rf)″/R. Therefore

G_ij = (∂_i∂_j − κ²δ_ij) e^{−κR}/R.

Away from the source, its divergence ∂_iG_ij = ∂_j(∇²f − κ²f) vanishes and ∇²G_ij = κ²G_ij. It follows that

curl curl G + κ²G = 0,

which is the wave equation of Maxwell's theory for fields that grow as e^{ut}. The Green function found from quantized modes is the classical one.

To find its components, let n be the unit vector along R. The first derivative is ∂_if = n_if′, and ∂_jn_i = (δ_ij − n_in_j)/R, so

∂_i∂_jf = n_in_j f″ + (δ_ij − n_in_j) f′/R.

With x = κR, differentiation of e^{−κR}/R gives

f′ = −(1 + x) e^{−x}/R²,

f″ = (2 + 2x + x²) e^{−x}/R³.

The term to be subtracted is κ²f = x²e^{−x}/R³. Along the line joining the points it cancels the x² in f″; across the line it adds to f′/R:

G_∥ = 2(1 + x) e^{−x}/R³,

G_⊥ = −(1 + x + x²) e^{−x}/R³.

At x = 0 these are the components 2/R³ and −1/R³ of the static dipole field, which fixes the sign and normalization. The term in x² is the radiation part. Apart from the delay factor e^{−x}, it falls as 1/R at fixed u and is absent along the line, since a dipole does not radiate along its own axis.

Now consider atom A coupled to everything else. Call "the surroundings" the field together with atom B, with ground state 0 and excited states N at energies ε_N above it. The coupling is −d_A·F(r_A). Its first-order energy vanishes because ⟨d_A⟩ = 0. In second order, with the rotational invariance of A used for the sum over each level,

ΔE = −Σ_i Σ_n Σ_N D_n |⟨N|F_i(r_A)|0⟩|²/(E_n + ε_N).

The term N = 0 is absent. The ground state of B with its field is rotationally invariant about B, so the mean of F would have to point radially; F has no divergence anywhere, and a radial field without sources is zero.

The sum contains one denominator for both systems, whereas each response contains the energies of one. They are connected by an integral. For positive a and b, partial fractions give

1/[(a² + v²)(b² + v²)] = [1/(a² + v²) − 1/(b² + v²)]/(b² − a²).

Since ∫₀^∞ dv/(a² + v²) = π/(2a), integration yields

(π/2)(1/a − 1/b)/(b² − a²) = π/[2ab(a + b)].

The case a = b follows by continuity. Multiplying by 4ab and setting v = ħu gives

1/(a + b) = (ħ/2π) ∫₀^∞ du [2a/(a² + ħ²u²)] [2b/(b² + ħ²u²)].

With a = E_n and b = ε_N, the sum over n becomes α_A(iu), and the sum over N becomes the response 𝒢_ii of the surroundings at r_A to a dipole at r_A:

ΔE = −(ħ/2π) ∫₀^∞ du α_A(iu) Σ_i 𝒢_ii(r_A, r_A; iu).

This is where the common frequency assumed at the start comes from. The formula is of second order in the coupling of A. It requires both excitation energies to be positive, so it does not hold as it stands for an atom that starts in an excited state.

## Part 2. The potential, its limits and an example

The symbols carried over are the polarizability volumes α_A(iu) and α_B(iu), the response G of the free field at imaginary frequency iu, and the variable x = uR/c. Along and across the line joining the atoms, G has the components

G_∥ = 2(1 + x)e^{−x}/R³, G_⊥ = −(1 + x + x²)e^{−x}/R³.

The energy of atom A in the presence of B and the field is

ΔE = −(ħ/2π) ∫₀^∞ du α_A(iu) Σ_i 𝒢_ii(r_A, r_A; iu),

where 𝒢 is the response of the field when B is present. It remains to find how B alters this response.

Place a prescribed dipole p e^{ut} at r_A and follow one mode of the field. For a dipole D(t) at r′, the coupling −D·F(r′) and the commutator [a, F(r′)] = −i g_k e e^{−ik·r′} give the equation of motion

da/dt = −iωa + (g_k/ħ)(e·D) e^{−ik·r′}.

It is linear in the dipole, whether D is a prescribed number or the operator of an atom. For D = p e^{ut} the driven solution is

a = (g_k/ħ)(e·p) e^{−ik·r′} e^{ut}/(u + iω).

When this and its conjugate are put into the mode expansion of F, and k is paired with −k, each mode carries the factor

i[1/(u + iω) − 1/(u − iω)] = 2ω/(ω² + u²).

With g_k²/ħ = 2πω/V this is the mode sum for G again. The field at any point is therefore the free field plus G acting on every dipole present.

Let the growing part of the mean dipole of B be q e^{ut}. The growing part of the mean field at A is then

[G(r_A, r_A)p + G(r_A, r_B)q] e^{ut}.

Atom B, for its part, feels the added field G(r_B, r_A)p e^{ut}, which is a prescribed number, besides the free field and the reaction of its own radiation. The last two change the polarizability of B at higher order in its dipole coupling, and they are dropped. At leading order

q = α_B(iu) G(r_B, r_A)p,

and so

𝒢(r_A, r_A) = G(r_A, r_A) + α_B(iu) G(r_A, r_B) G(r_B, r_A).

The first term is the action of A's own field on A. It does not depend on R and belongs to the energy of the isolated atom. The second describes a field that leaves A, polarizes B and returns. It gives the interaction energy

U(R) = −(ħ/2π) ∫₀^∞ du α_A(iu) α_B(iu) Tr[G(r_A, r_B) G(r_B, r_A)].

The function G is symmetric and does not change when R is reversed, so the trace is the sum of the squares of its components:

Tr(GG) = G_∥² + 2G_⊥² = [4(1 + x)² + 2(1 + x + x²)²] e^{−2x}/R⁶.

The two squares are

4(1 + x)² = 4 + 8x + 4x²,

2(1 + x + x²)² = 2 + 4x + 6x² + 4x³ + 2x⁴.

Their sum is 6 + 12x + 10x² + 4x³ + 2x⁴, twice the polynomial sought. The factor 2 turns ħ/2π into ħ/π:

U(R) = −(ħ/πR⁶) ∫₀^∞ du α_A(iu) α_B(iu) e^{−2x}(3 + 6x + 5x² + 2x³ + x⁴).

This is the Casimir–Polder potential. In SI units each α is to be replaced by α/(4πε₀). The integrand is positive at every u, because both polarizabilities are positive sums and the trace is a sum of squares, so the interaction is attractive at all distances to which the derivation applies. The exponent 2x stands for two passages of the field, there and back.

Write g(x) for the exponential times the polynomial. Differentiation gives

g′(x) = e^{−2x}[(6 + 10x + 6x² + 4x³) − (6 + 12x + 10x² + 4x³ + 2x⁴)]

= −2x(1 + 2x + x³) e^{−2x}.

So g falls steadily from g(0) = 3. In the sum g the powers of x, which come from the induction and radiation fields, never outweigh the loss due to delay. In the transverse part alone they do at first: the derivative of (1 + x + x²)e^{−x} is x(1 − x)e^{−x}, so R⁶G_⊥² rises from 1 to (3/e)² = 1.22 at x = 1 before it falls. The fall is slow at first: g/3 is 0.927 at x = 0.5, 0.767 at x = 1, 0.409 at x = 2 and 0.055 at x = 4.

When R is small compared with c divided by the frequencies at which the atoms respond, g may be replaced by 3. This is the London limit,

U ≈ −C₆/R⁶, C₆ = (3ħ/π) ∫₀^∞ du α_A(iu)α_B(iu).

Because g is below 3 for x > 0, retardation weakens the attraction at every R. The first correction due to retardation follows from g′. Expanding the exponential, (1 + 2x + x³)e^{−2x} = 1 − 2x² + …, so g′ = −2x + 4x³ + …, and integration from x = 0 gives

g(x) = 3 − x² + x⁴ + ….

The term −x² contributes

+W₄/R⁴, W₄ = (ħ/πc²) ∫₀^∞ du u² α_A(iu)α_B(iu).

This integral converges, since at high frequency each polarizability falls as u⁻². The next term cannot be found by continuing the series under the integral, because u⁴α_Aα_B does not fall off. Consider instead the whole remainder h(x) = g(x) − 3 + x². It behaves as x⁴ at small x and as x² at large x, so ∫₀^∞ dx h(x)/x⁴ is finite. With α_Aα_B ∝ u⁻⁴ at the high frequencies u ~ c/R that matter here, the remainder adds to U a term of order R⁻³. Its sign is also known, for

h′(x) = 2x[1 − (1 + 2x + x³)e^{−2x}]

is positive: the series of e^{2x} contains 1 + 2x + (4/3)x³ among its positive terms. Hence h > 0, and W₄/R⁴ overstates the weakening.

At the other extreme, R is large compared with c divided by the lowest transition frequency of either atom. Substituting u = cx/R gives

U = −(ħc/πR⁷) ∫₀^∞ dx α_A(icx/R) α_B(icx/R) g(x).

The exponential confines x to values of order one, where both polarizabilities are close to their static values. With ∫₀^∞ dx x^m e^{−2x} = m!/2^{m+1}, the five terms of the polynomial give

3/2 + 3/2 + 5/4 + 3/4 + 3/4 = 23/4,

and therefore

U ≈ −C₇/R⁷, C₇ = 23ħc α_A(0)α_B(0)/(4π).

The extra power of R arises because the range of frequencies that take part shrinks as c/R. Contributions with u much larger than c/R are cut off by the delay factor e^{−2x}.

Both limits are bounds. Since g ≤ 3, the magnitude of U is below C₆/R⁶. Since α(iu) ≤ α(0), it is also below C₇/R⁷. The local power n, defined by n = −d ln|U|/d ln R, lies between 6 and 7: |U|R⁶ falls with R because g falls, while |U|R⁷ rises because α(icx/R) rises.

For numbers, take two model atoms with one transition each,

α(iu) = α(0) ω²/(ω² + u²),

in Hartree atomic units, where ħ = 1 and c = 137.036. The round parameters are α_A(0) = 10 bohr³ and ω_A = 0.5 hartree, α_B(0) = 40 bohr³ and ω_B = 0.25 hartree. The integral needed for C₆ is the one found in Part 1, π/[2ω_Aω_B(ω_A + ω_B)], so

C₆ = (3/2) α_A(0)α_B(0) ω_Aω_B/(ω_A + ω_B)

= 1.5 × 400 × 0.125/0.75 = 100 hartree bohr⁶.

For W₄ the identity

u²/[(a² + u²)(b² + u²)] = [b²/(b² + u²) − a²/(a² + u²)]/(b² − a²)

integrates to (π/2)(b − a)/(b² − a²) = π/[2(a + b)]. Hence

W₄ = α_A(0)α_B(0) ω_A²ω_B²/[2c²(ω_A + ω_B)]

= 400 × 0.25 × 0.0625/(2 × 137.036² × 0.75) = 2.22 × 10⁻⁴ hartree bohr⁴.

The far-zone constant is

C₇ = 23 × 137.036 × 400/(4π) = 1.003 × 10⁵ hartree bohr⁷.

The two limiting laws cross at C₇/C₆ = 1003 bohr, or 53.1 nm. At R = 1000 bohr the London law gives −1.000 × 10⁻¹⁶ hartree and the far-zone law −1.003 × 10⁻¹⁶ hartree, while the full integral gives −6.39 × 10⁻¹⁷ hartree. Where the limits agree with each other, each is too large in magnitude by more than half of the true value. The energy falls to half its London value at 1545.5 bohr, or 81.8 nm. The passage from one law to the other is gradual:

R = 100 bohr: U/(−C₆/R⁶) = 0.984, n = 6.03

R = 300 bohr: U/(−C₆/R⁶) = 0.909, n = 6.14

R = 1000 bohr: U/(−C₆/R⁶) = 0.639, n = 6.48

R = 3000 bohr: U/(−C₆/R⁶) = 0.304, n = 6.84

R = 10000 bohr: U/(−C₆/R⁶) = 0.099, n = 6.98

At 100 bohr the W₄ term predicts a weakening of W₄R²/C₆ = 0.022 relative to London, whereas the integral gives 0.016. The difference has the sign required by h > 0.

The approach to the far-zone law can also be followed. To first order in u², the product of the polarizabilities is reduced by the fraction u²(1/ω_A² + 1/ω_B²), with u = cx/R. The average of x² over g is needed. The integral of x²g is

3/4 + 9/4 + 15/4 + 15/4 + 45/8 = 129/8,

and division by 23/4 gives 129/46. So

U ≈ −(C₇/R⁷)[1 − (129/46)(c/R)²(1/ω_A² + 1/ω_B²)].

At 100000 bohr the predicted reduction is 1.0532 × 10⁻⁴, and the integral gives 1.0529 × 10⁻⁴.

The numerical check tests the potential by a separate route. At R = 1000 bohr it sums fourth-order perturbation theory over all time orderings in which two photons are exchanged, with real photon energies and no imaginary frequencies. The photon sums are given a Gaussian cutoff that is extrapolated to zero. The program requires agreement with the integral to one part in 10⁴ of its value; the two printed energies differ by about 6 parts in 10⁷. The program also diagonalizes two two-level atoms coupled to two field modes. The leading interaction energy agrees with the response formula, although such atoms are far from harmonic.

The conditions of validity can be read from the steps. If the charge clouds overlap, 4π∫P_A·P_B no longer vanishes and exchange of electrons enters. The field varies across each atom, so higher multipoles contribute at every R, beginning with a term −C₈/R⁸ whose size relative to the London term is of order the square of the atomic size divided by R². This term is large when R is a few atomic diameters, and it competes with the retardation correction well beyond that: for two hydrogen atoms, with electron spin ignored, C₈/C₆ is about 19 bohr², and the C₈ term is the larger of the two out to about 50 bohr. Repeated scattering between the atoms brings in further factors of order α_Aα_B/R⁶, which is 4 × 10⁻¹⁰ in the example at 100 bohr. At temperature T the field contains thermal photons; they are negligible at the frequencies u ~ c/R of the far zone only if k_BT is small compared with ħc/R, so at any fixed temperature the R⁻⁷ law eventually fails. At 300 K the length ħc/k_BT is 1.44 × 10⁵ bohr, or 7.6 μm. The comparison made above at 100000 bohr therefore holds only at low temperature: replacing the integral over u by the thermal sum over u_n = 2πnk_BT/ħ changes the example by about 20 per cent at that distance and 300 K, against less than one part in 10⁵ at 10000 bohr. Permanent electric moments give interactions that this calculation excludes. So do permanent magnetic moments, whose direct coupling falls as R⁻³ and can exceed the dispersion energy at large distance. The induced magnetic response of the atoms is left out as well; for light atoms it is smaller than the electric polarizability by a factor of order 1/c² in atomic units.

Table of computed values

```
speed of light: 137.035999 atomic units
atom A: alpha(0) = 10.0 bohr^3, w = 0.50 hartree
atom B: alpha(0) = 40.0 bohr^3, w = 0.25 hartree
Green dyadic times R^3 at x = 1.3:
  parallel: mode sum 1.25364625, closed 1.25364625
  perpendicular: mode sum -1.08740185, closed -1.08740185
two-level atoms and two modes, coefficient of gA^2 gB^2:
  diagonalization -0.283214, formula -0.283214
U at R = 1000 bohr, in hartree:
  time-ordered photon exchange -6.3939642e-17
  imaginary-frequency integral -6.3939604e-17
weight exp(-2x)(3+6x+5x^2+2x^3+x^4)/3:
  x = 0.5: 0.92736
  x = 1.0: 0.76690
  x = 2.0: 0.40905
  x = 4.0: 0.05490
C6 closed form: 100.00000 hartree bohr^6
C6 from oscillator zero-point energy at R = 30 bohr: 100.00005 hartree bohr^6
W4 closed form: 2.21881e-04 hartree bohr^4
W4 from full integral: 2.20984e-04 hartree bohr^4
C7: 1.003258e+05 hartree bohr^7
crossing distance C7/C6: 1003.26 bohr = 53.090 nm
distance where U is half of London: 1545.50 bohr = 81.784 nm
far zone, R = 100000 bohr: 1 - U/(-C7/R^7) = 1.05292e-04, predicted 1.05325e-04
R (bohr) | U (hartree) | U/(-C6/R^6) | U/(-C7/R^7) | local power n in R^-n
100 | -9.84021e-11 | 0.98402 | 0.09808 | 6.0280
300 | -1.24752e-13 | 0.90944 | 0.27195 | 6.1401
1000 | -6.39396e-17 | 0.63940 | 0.63732 | 6.4849
3000 | -4.17213e-20 | 0.30415 | 0.90948 | 6.8410
10000 | -9.93004e-24 | 0.09930 | 0.98978 | 6.9799
100000 | -1.00315e-30 | 0.01003 | 0.99989 | 6.9998
```
